# Surface bound charge and bulk formal polarisation: the interface theorem: verification in Python

```python
# RESULT UNDER TEST: the bound charge sigma of an insulating surface obeys
#     sigma = P.n  modulo e/A,
# with P the bulk formal polarisation, n the outward normal (+z), and A the
# area of the actual surface cell. For an interface: sigma = (P1 - P2).n.
# Model: tetragonal crystal, cation orbital A and anion orbital B per cell,
# two electrons (spin pair) per cell, integer core charges ZA and ZB.
# Lengths along z are in layer repeats c, charges in e per 1x1 cell, energies
# in eV. thx, thy are in-plane wave vectors times the cell edge.
# The surface charge comes from diagonalised slabs and a ramp window; the
# polarisation comes from the Berry phase of the bulk bands.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

CELL = 0.38                 # nm, cell edge and layer repeat
PA, PB = 0.15, -0.10        # eV, in-plane hopping of A and B orbitals
NK = 8                      # in-plane mesh NK x NK
NL = 28                     # cells across a slab
FILM = dict(eA=3.25, eB=-3.25, t1=1.1, t2=1.1, t3=0.0, zB=0.50, ZA=1, ZB=1)
POLAR = dict(eA=3.25, eB=-3.25, t1=1.6, t2=0.9, t3=0.4, zB=0.54, ZA=1, ZB=1)
HOST = dict(eA=2.40, eB=-2.60, t1=1.1, t2=1.1, t3=0.0, zB=0.50, ZA=0, ZB=2)


def build(mats, thx, thy, nx=1, top_shift=0.0, field=0.0, drop=(), ring=False):
    """Hamiltonian, site heights and core charges of a slab (or a ring)."""
    nl = len(mats)

    def idx(i, l, o):
        return ((l % nl) * nx + i % nx) * 2 + o
    half = np.zeros((2 * nl * nx, 2 * nl * nx), complex)
    z, core = np.zeros(2 * nl * nx), np.zeros(2 * nl * nx)
    hop_x = np.exp(-1j * thx)
    for l, m in enumerate(mats):
        for i in range(nx):
            a, b = idx(i, l, 0), idx(i, l, 1)
            half[a, a] += m['eA'] / 2 - PA * np.cos(thy)
            half[b, b] += m['eB'] / 2 - PB * np.cos(thy)
            half[idx(i + 1, l, 0), a] -= PA * hop_x
            half[idx(i + 1, l, 1), b] -= PB * hop_x
            half[b, a] += m['t1']
            if l + 1 < nl or ring:
                up = mats[(l + 1) % nl]
                half[idx(i, l + 1, 0), b] += (m['t2'] + up['t2']) / 2
                half[idx(i + 1, l + 1, 0), b] += (m['t3'] + up['t3']) / 2 * hop_x
            z[a], z[b] = l, l + m['zB']
            core[a], core[b] = m['ZA'], m['ZB']
    ham = half + half.conj().T
    for i in range(nx):
        ham[idx(i, nl - 1, 0), idx(i, nl - 1, 0)] += top_shift
    # an electron in a field along +z has potential energy +e*field*z
    ham += np.diag(field * CELL * (z - nl / 2))
    keep = np.setdiff1d(np.arange(len(z)), [idx(*site) for site in drop])
    return ham[np.ix_(keep, keep)], z[keep], core[keep]


def ramp(start, width=1.0):
    return lambda z: np.clip((z - start) / width, 0, 1)


def slab_charge(mats, window, nx=1, **options):
    """Windowed charge for each in-plane wave vector; distance of levels to E_F=0."""
    charge, nearest = [], np.inf
    for jx in range(NK // nx):
        for jy in range(NK):
            ham, z, core = build(mats, 2 * np.pi * jx / NK, 2 * np.pi * jy / NK,
                                 nx, **options)
            energy, vec = np.linalg.eigh(ham)
            density = 2 * np.sum(abs(vec[:, energy < 0]) ** 2, axis=1)
            charge.append(window(z) @ (core - density) / nx)
            nearest = min(nearest, np.min(abs(energy)))
    return np.array(charge), nearest


def bulk_bands(m, thx, thy, nk):
    k = 2 * np.pi * np.arange(nk) / nk
    ham = np.zeros((nk, 2, 2), complex)
    plane = np.cos(thx) + np.cos(thy)
    ham[:, 0, 0] = m['eA'] - 2 * PA * plane
    ham[:, 1, 1] = m['eB'] - 2 * PB * plane
    ham[:, 0, 1] = m['t1'] + (m['t2'] + m['t3'] * np.exp(-1j * thx)) * np.exp(-1j * k)
    ham[:, 1, 0] = ham[:, 0, 1].conj()
    return np.linalg.eigh(ham)


def berry_product(m, thx, thy, nk):
    """Cyclic product of overlaps; its phase / 2 pi is the Wannier centre / c."""
    low = bulk_bands(m, thx, thy, nk)[1][:, :, 0]
    shift = np.exp(2j * np.pi * np.array([0.0, m['zB']]) / nk)
    return np.prod(np.sum(np.roll(low, -1, axis=0).conj() * low * shift, axis=1))


def bulk_polarisation(m):
    """Formal polarisation (units e/A) for each in-plane wave vector, band edges."""
    pol, top_v, bot_c = [], -np.inf, np.inf
    for jx in range(NK):
        for jy in range(NK):
            th = 2 * np.pi * jx / NK, 2 * np.pi * jy / NK
            # phase taken relative to the anion, so that the branch is continuous
            angle = np.angle(berry_product(m, *th, 800) * np.exp(-2j * np.pi * m['zB']))
            assert abs(angle) < np.pi / 2
            centre = m['zB'] + angle / (2 * np.pi)
            pol.append(m['ZB'] * m['zB'] - 2 * centre)
            energy = bulk_bands(m, *th, 40)[0]
            top_v, bot_c = max(top_v, energy[:, 0].max()), min(bot_c, energy[:, 1].min())
    return np.array(pol), top_v, bot_c


# ---- the determinant argument, at one general in-plane wave vector ----
TH = (0.7, 1.9)
START = 16.3
long_slab = [POLAR] * 96
ham1, z1, _ = build(long_slab, *TH)
ham2, z2, _ = build(long_slab, *TH, top_shift=-7.0, drop=[(0, 95, 1)])
e1, v1 = np.linalg.eigh(ham1)
e2, v2 = np.linalg.eigh(ham2)
occ1, occ2 = v1[:, e1 < 0], v2[:, e2 < 0]
proj1, proj2 = occ1 @ occ1.conj().T, occ2 @ occ2.conj().T
widths = (16, 32, 64)
phase_err, ring_err, moduli, spreads = [], [], [], []
for M in widths:
    w = ramp(START, M)(z1)
    det_occ = np.linalg.det(occ1.conj().T @ (np.exp(2j * np.pi * w)[:, None] * occ1))
    count = np.real(np.diag(proj1)) @ w
    phase_err.append(abs(np.angle(det_occ * np.exp(-2j * np.pi * count))) / (2 * np.pi))
    spread = np.real(np.diag(proj1)) @ w**2 - np.sum(abs(proj1)**2 * np.outer(w, w))
    moduli.append(abs(det_occ))
    spreads.append(spread)
    # locality: same determinant from the ramp region of a different surface
    w2 = ramp(START, M)(z2)
    inside = np.where((w2 > 0) & (w2 < 1))[0]
    u_minus = np.exp(2j * np.pi * w2[inside]) - 1
    det_loc = np.linalg.det(np.eye(len(inside))
                            + u_minus[:, None] * proj2[np.ix_(inside, inside)])
    assert abs(det_loc / det_occ - 1) < 1e-7
    # ring of M cells: direct determinant against the product of overlaps
    ham_r, z_r, _ = build([POLAR] * M, *TH, ring=True)
    e_r, v_r = np.linalg.eigh(ham_r)
    occ_r = v_r[:, e_r < 0]
    u_r = np.exp(2j * np.pi * (z_r - START % 1) / M)
    det_ring = np.linalg.det(occ_r.conj().T @ (u_r[:, None] * occ_r))
    product = (-1) ** (M - 1) * np.exp(-2j * np.pi * START) * berry_product(POLAR, *TH, M)
    assert abs(det_ring / product - 1) < 1e-8
    ring_err.append(abs(det_ring / det_occ - 1))
assert phase_err[2] < 0.5 * phase_err[0] and phase_err[2] < 1e-3
assert ring_err[2] < 0.5 * ring_err[0] and ring_err[2] < 1e-2
assert abs(moduli[2] / np.exp(-2 * np.pi**2 * spreads[2]) - 1) < 5e-3

# ---- surfaces of the polar (inversion-broken) crystal ----
TOL = 3e-5                  # e/A, allowed difference between slab and Berry-phase values
TOP = NL - 1
mid = ramp(13.3)
pol_k, _, _ = bulk_polarisation(POLAR)
P_polar = pol_k.mean()
cases = {
    'anion-terminated': dict(),
    'cation-terminated': dict(drop=[(0, TOP, 1)]),
    'cation-term., band filled': dict(drop=[(0, TOP, 1)], top_shift=-7.0)}
surface = {}
for name, options in cases.items():
    q_k, nearest = slab_charge([POLAR] * NL, mid, **options)
    assert nearest > 0.5
    integer = round(np.mean(q_k - pol_k))
    assert np.max(abs(q_k - pol_k - integer)) < TOL   # same integer at every k
    surface[name] = (q_k.mean(), integer)
steps = [surface[name][1] for name in cases]
assert steps[1] - steps[0] == 1 and steps[2] - steps[1] == -2
other_window, _ = slab_charge([POLAR] * NL, ramp(11.1, 5))
assert abs(other_window.mean() - surface['anion-terminated'][0]) < 1e-6

# a surface band cut by the Fermi level: quantisation must fail
worst = (0.0, 0.0)
for shift in np.arange(-4.4, -2.7, 0.2):
    q_k, _ = slab_charge([POLAR] * NL, mid, drop=[(0, TOP, 1)], top_shift=shift)
    off = q_k.mean() - P_polar
    worst = max(worst, (abs(off - round(off)), shift))
assert worst[0] > 0.1

# 2x1 surface with half of the top cations missing: quantum e/(2A)
half_drop = [(0, TOP, 1), (1, TOP, 1), (0, TOP, 0)]
q_half, nearest = slab_charge([POLAR] * NL, mid, nx=2, drop=half_drop)
twice = 2 * (q_half.mean() - P_polar)
assert nearest > 0.5 and abs(twice - round(twice)) < 2 * TOL and round(twice) % 2 == 1

# ---- the worked film and its interface with a neutral-layer host ----
film_k, film_v, film_c = bulk_polarisation(FILM)
host_k, host_v, host_c = bulk_polarisation(HOST)
P_film, P_host = film_k.mean(), host_k.mean()
film_anion, g1 = slab_charge([FILM] * NL, mid)
film_cation, g2 = slab_charge([FILM] * NL, mid, drop=[(0, TOP, 1)])
film_half, g3 = slab_charge([FILM] * NL, mid, nx=2, drop=half_drop)
assert min(g1, g2, g3) > 0.5 and abs(film_half.mean()) < TOL
for q in (film_anion, film_cation):
    assert abs(q.mean() - P_film - round(q.mean() - P_film)) < TOL


def window_both(z):
    return ramp(6.3)(z) - ramp(21.3)(z)


interface = {}
for name, mat, pol in (('film', FILM, P_film), ('polar', POLAR, P_polar)):
    q_k, nearest = slab_charge([mat] * 14 + [HOST] * 14, window_both)
    off = q_k.mean() - (pol - P_host)
    assert nearest > 0.5 and abs(off - round(off)) < TOL
    interface[name] = q_k.mean()

# finite interior field: two terminations still differ by a whole charge
FIELD = 0.1                 # V/nm, that is 1 MV/cm
field_a, g1 = slab_charge([FILM] * NL, mid, field=FIELD)
field_c, g2 = slab_charge([FILM] * NL, mid, field=FIELD, drop=[(0, TOP, 1)])
assert min(g1, g2) > 0.5 and np.max(abs(field_c - field_a - 1)) < 1e-6
induced = field_a.mean() - film_anion.mean()
assert induced > 0

# ---- sizes of effects left out, for the film in the regime of LaAlO3 ----
EPS_R, T_USE, BREAKDOWN, EXPANSION = 25.0, 300.0, 5.0, 1e-5   # rough inputs
quantum = sc.e / (CELL * 1e-9) ** 2                    # C/m2
sigma = abs(interface['film']) * quantum
film_field = sigma / (sc.epsilon_0 * EPS_R) * 1e-9     # V/nm
transfer_gap = host_c - film_v
thickness = transfer_gap / film_field
edge_A, edge_B = FILM['eA'] - 4 * PA, FILM['eB'] - 4 * PB


def decay(energy):
    """Evanescent decay per layer at zero in-plane wave vector."""
    t1, t2 = FILM['t1'], FILM['t2']
    middle = t1**2 + t2**2 - (edge_A - energy) * (edge_B - energy)
    return abs(np.log(np.min(abs(np.roots([t1 * t2, middle, t1 * t2])))))


ham0, _, _ = build([FILM] * NL, 0.0, 0.0)
green = np.linalg.inv(ham0 - 0.7 * np.eye(len(ham0)))
assert abs(np.log(abs(green[22, 0] / green[24, 0])) - decay(0.7)) < 1e-6
tunnel = 2 * quad(decay, edge_B, edge_A)[0] / CELL / film_field
kT = sc.k * T_USE / sc.e
film_gap = film_c - film_v

uc = quantum * 100          # uC/cm2 per (e/A)
print(f"cell edge and layer repeat: {CELL:.2f} nm")
print("film eA, eB, t1=t2:", FILM['eA'], FILM['eB'], FILM['t1'], "eV")
print("polar eA, eB, t1, t2, t3:", *[POLAR[s] for s in ('eA', 'eB', 't1', 't2', 't3')], "eV")
print("polar crystal anion height:", POLAR['zB'], "c")
print("host eA, eB, t1=t2:", HOST['eA'], HOST['eB'], HOST['t1'], "eV")
print("in-plane hopping A, B:", PA, PB, "eV")
print(f"in-plane mesh {NK} x {NK}; slab cells {NL}")
print(f"charge quantum e/A: {uc:.2f} uC/cm2")
for M, p, r, d, s in zip(widths, phase_err, ring_err, moduli, spreads):
    print(f"ramp {M} layers: phase error/2pi {p:.2e}, ring-slab rel. diff. {r:.2e}")
    print(f"   |det| {d:.5f}, exp(-2 pi^2 Omega) {np.exp(-2*np.pi**2*s):.5f}")
print(f"polar crystal P.n from Berry phase: {P_polar:.5f} e/A = {P_polar*uc:.2f} uC/cm2")
for name, (value, integer) in surface.items():
    print(f"polar, {name}: sigma {value:.5f} e/A, integer {integer}")
print(f"polar, half cations missing: sigma {q_half.mean():.5f} e/A")
print(f"metallic surface: top-level shift {worst[1]:.1f} eV,")
print(f"   distance of sigma-P.n from an integer {worst[0]:.3f} e/A (this mesh)")
print(f"film P.n: {P_film:.5f} e/A; host P.n: {P_host:.5f} e/A")
print(f"film sigma, anion-terminated: {film_anion.mean():.5f} e/A")
print(f"film sigma, cation-terminated: {film_cation.mean():.5f} e/A")
print(f"film sigma, half cations missing: {abs(film_half.mean()):.5f} e/A (magnitude)")
print(f"film-host interface sigma: {interface['film']:.5f} e/A")
print(f"polar-host interface sigma: {interface['polar']:.5f} e/A")
print(f"film-host |sigma|: {sigma*100:.2f} uC/cm2")
print(f"compensating carriers: {sigma/sc.e*1e-4:.3e} per cm2")
print(f"film gap: {film_gap:.3f} eV; host gap: {host_c-host_v:.3f} eV")
print(f"film valence top to host conduction bottom: {transfer_gap:.3f} eV")
print(f"rough relative permittivity: {EPS_R:.0f}")
print(f"field in uncompensated film: {film_field*10:.2f} MV/cm")
print(f"thickness where drop reaches this gap (bulk edges, free surface anion-terminated): {thickness:.2f} nm")
print(f"   the same in layers: {thickness/CELL:.2f}")
print(f"rough breakdown field: {BREAKDOWN:.0f} MV/cm; field/breakdown {film_field*10/BREAKDOWN:.1f}")
print(f"interband tunnelling exponent at film field: {tunnel:.1f}")
print(f"   tunnelling factor exp(-exponent): {np.exp(-tunnel):.1e}")
print(f"electronic polarisation induced by {FIELD*10:.0f} MV/cm: {induced*uc:.4f} uC/cm2")
print(f"   scaled linearly to film field: {induced*uc*film_field/FIELD:.2f} uC/cm2")
print(f"thermal factor exp(-gap/2kT) at {T_USE:.0f} K: {np.exp(-film_gap/(2*kT)):.1e}")
print(f"rough expansion {EXPANSION:.0e} per K: e/A change per 100 K {-200*EXPANSION*100:.2f} %")
print("success")
```

It prints:

```
cell edge and layer repeat: 0.38 nm
film eA, eB, t1=t2: 3.25 -3.25 1.1 eV
polar eA, eB, t1, t2, t3: 3.25 -3.25 1.6 0.9 0.4 eV
polar crystal anion height: 0.54 c
host eA, eB, t1=t2: 2.4 -2.6 1.1 eV
in-plane hopping A, B: 0.15 -0.1 eV
in-plane mesh 8 x 8; slab cells 28
charge quantum e/A: 110.95 uC/cm2
ramp 16 layers: phase error/2pi 1.02e-04, ring-slab rel. diff. 5.64e-04
   |det| 0.97629, exp(-2 pi^2 Omega) 0.97622
ramp 32 layers: phase error/2pi 2.66e-05, ring-slab rel. diff. 1.41e-04
   |det| 0.98791, exp(-2 pi^2 Omega) 0.98790
ramp 64 layers: phase error/2pi 6.78e-06, ring-slab rel. diff. 3.53e-05
   |det| 0.99390, exp(-2 pi^2 Omega) 0.99390
polar crystal P.n from Berry phase: -0.50458 e/A = -55.99 uC/cm2
polar, anion-terminated: sigma -0.50458 e/A, integer 0
polar, cation-terminated: sigma 0.49542 e/A, integer 1
polar, cation-term., band filled: sigma -1.50458 e/A, integer -1
polar, half cations missing: sigma -0.00458 e/A
metallic surface: top-level shift -3.6 eV,
   distance of sigma-P.n from an integer 0.250 e/A (this mesh)
film P.n: -0.50000 e/A; host P.n: -0.00000 e/A
film sigma, anion-terminated: -0.50000 e/A
film sigma, cation-terminated: 0.50000 e/A
film sigma, half cations missing: 0.00000 e/A (magnitude)
film-host interface sigma: -0.50000 e/A
polar-host interface sigma: -0.50458 e/A
film-host |sigma|: 55.48 uC/cm2
compensating carriers: 3.463e+14 per cm2
film gap: 5.500 eV; host gap: 4.000 eV
film valence top to host conduction bottom: 4.650 eV
rough relative permittivity: 25
field in uncompensated film: 25.06 MV/cm
thickness where drop reaches this gap (bulk edges, free surface anion-terminated): 1.86 nm
   the same in layers: 4.88
rough breakdown field: 5 MV/cm; field/breakdown 5.0
interband tunnelling exponent at film field: 19.7
   tunnelling factor exp(-exponent): 2.7e-09
electronic polarisation induced by 1 MV/cm: 0.0303 uC/cm2
   scaled linearly to film field: 0.76 uC/cm2
thermal factor exp(-gap/2kT) at 300 K: 6.3e-47
rough expansion 1e-05 per K: e/A change per 100 K -0.20 %
success
```
